# One-over-frequency noise from oxide traps with finite cutoffs

## The situation

A monolayer MoS2 transistor lies on silicon dioxide and carries a small steady current. Defects in the oxide, within about a nanometre of the channel, capture electrons and release them again, and the current fluctuates in response. A single defect has one relaxation time, and its noise spectrum is flat up to one corner frequency. How can many such defects produce a spectrum proportional to \(1/\nu\) over several decades, and where must that law stop? It must stop somewhere, because the integral of \(1/\nu\) diverges at both ends while a finite number of traps has a finite variance.

The traps are taken to be independent, in thermal equilibrium with a channel of fixed Fermi level \(E_F\), and the drain bias is small. Spectra are one-sided: they are defined for \(\nu>0\), and their integral over \(\nu\) is the variance. Throughout, \(\omega=2\pi\nu\).

## One trap

Let \(n(t)\) be 0 for an empty trap and 1 for a filled one, with capture rate \(r_c\) and emission rate \(r_e\). The probability \(p\) of being filled obeys
\[
\frac{dp}{dt}=r_c(1-p)-r_e p=-\frac{p-f}{\tau},\qquad
f=\frac{r_c}{r_c+r_e},\quad \tau=\frac{1}{r_c+r_e}.
\]
A trap known to be filled at time zero has \(p(0)=1\), so \(p(t)=f+(1-f)e^{-t/\tau}\). It is filled at time zero with probability \(f\). The covariance is therefore
\[
C_1(t)=f\left[f+(1-f)e^{-t/\tau}\right]-f^2=f(1-f)e^{-t/\tau},\qquad t\ge 0.
\]
The one-sided spectrum is four times the cosine transform over positive times:
\[
S_1=4f(1-f)\,\mathrm{Re}\int_0^\infty e^{-t/\tau+i\omega t}\,dt
=4f(1-f)\,\mathrm{Re}\,\frac{\tau}{1-i\omega\tau}
=\frac{4f(1-f)\tau}{1+\omega^2\tau^2}.
\]
As a check on the factor 4, \(\int_0^\infty 4\tau\,d\nu/(1+\omega^2\tau^2)=4\tau\cdot\frac{1}{2\pi\tau}\cdot\frac{\pi}{2}=1\), so the integral of \(S_1\) is the variance \(f(1-f)\).

## Why the relaxation times are spread logarithmically

An electron reaches a trap at depth \(x\) by tunnelling. Under a barrier of height \(\Phi\), with effective mass \(m\), its probability density decays as \(e^{-2\kappa x}\), where \(\kappa=\sqrt{2m\Phi}/\hbar\). Both rates carry this factor, so
\[
\tau(x)=\tau_1e^{x/\lambda},\qquad \lambda=\frac{1}{2\kappa}=\frac{\hbar}{2\sqrt{2m\Phi}} .
\]
Capture into an oxide defect also rearranges the atoms around it. We represent this by a common thermal barrier \(E_b\), which gives \(\tau_1=\tau_0e^{E_b/kT}\). We assume for now that \(\tau\) does not depend on the trap energy.

Let the traps have a uniform density \(D\) per volume and energy, beneath a channel of area \(A\), from \(x=0\) to \(x=d\). Since \(dx=\lambda\,d\tau/\tau\), equal depth intervals hold equal intervals of \(\ln\tau\). The normalized distribution is
\[
g(\tau)=\frac{1}{\Lambda\tau},\quad \tau_1<\tau<\tau_2,\qquad
\Lambda=\ln\frac{\tau_2}{\tau_1}=\frac{d}{\lambda}.
\]

Only traps near the Fermi level contribute appreciably. Detailed balance, \(r_e/r_c=e^{(E-E_F)/kT}\), gives \(f=1/(1+e^{(E-E_F)/kT})\), and hence \(df/dE=-f(1-f)/kT\). If the trap band extends many \(kT\) on both sides of \(E_F\),
\[
\int f(1-f)\,dE=kT\int_0^1df=kT .
\]
The variance of the trapped number per unit of \(\ln\tau\), and the total variance, are therefore
\[
\rho=DkTA\lambda,\qquad V=\rho\Lambda=DkTAd .
\]

## The superposition

For independent traps the cross-covariances vanish, so the spectra add. With variance \(\rho\,d\tau/\tau\) in each interval,
\[
S(\nu)=\int_{\tau_1}^{\tau_2}\rho\,\frac{d\tau}{\tau}\,\frac{4\tau}{1+\omega^2\tau^2}
=4\rho\int_{\tau_1}^{\tau_2}\frac{d\tau}{1+\omega^2\tau^2}.
\]
The weight \(1/\tau\) has cancelled the \(\tau\) in the numerator. Substituting \(y=\omega\tau\) gives
\[
\boxed{S(\nu)=\frac{4\rho}{\omega}\left[\arctan(\omega\tau_2)-\arctan(\omega\tau_1)\right]}
\]

There are three regimes when \(\tau_2\gg\tau_1\).

- For \(\omega\tau_2\ll1\), \(\arctan y\approx y\) and \(S\approx4\rho(\tau_2-\tau_1)\), a plateau. Even the slowest trap relaxes within a small part of one period.
- For \(1/\tau_2\ll\omega\ll1/\tau_1\), the bracket is nearly \(\pi/2\), so \(S\approx2\pi\rho/\omega=\rho/\nu\).
- For \(\omega\tau_1\gg1\), \(\arctan y\approx\pi/2-1/y\), so
\[
S\approx\frac{4\rho}{\omega^2}\left(\frac1{\tau_1}-\frac1{\tau_2}\right)
=\frac{\rho}{\pi^2\nu^2}\left(\frac1{\tau_1}-\frac1{\tau_2}\right).
\]
Even the fastest trap is now too slow to follow.

Setting neighbouring asymptotes equal, and dropping \(\tau_1/\tau_2\) against one, gives the crossing frequencies
\[
\nu_L=\frac{1}{4\tau_2},\qquad \nu_H=\frac{1}{\pi^2\tau_1}.
\]
At \(\nu_L\), \(\omega\tau_2=\pi/2\), and the spectrum is \((2/\pi)\arctan(\pi/2)\approx0.64\) of \(\rho/\nu\). At \(\nu_H\), \(\omega\tau_1=2/\pi\), which gives the same fraction because \(\arctan y+\arctan(1/y)=\pi/2\).

## How good is the 1/ν law between the cutoffs?

The same identity, applied to \(\arctan(\omega\tau_2)\), gives
\[
\frac{S}{\rho/\nu}=1-\frac2\pi\left[\arctan\frac{1}{\omega\tau_2}+\arctan(\omega\tau_1)\right].
\]
Near each end one term dominates. Let the allowed shortfall relative to \(\rho/\nu\) be \(\delta\). Setting the dominant term equal to \(\delta\) gives the band limits
\[
\nu_-=\frac{1}{2\pi\tau_2\tan(\pi\delta/2)},\qquad
\nu_+=\frac{\tan(\pi\delta/2)}{2\pi\tau_1}.
\]
Their ratio is \((\tau_2/\tau_1)\tan^2(\pi\delta/2)\). For \(\delta=0.1\) the squared tangent is about 0.025, so the 1/ν band is 1.6 decades shorter than the range of relaxation times.

The local exponent \(\gamma=-d\ln S/d\ln\nu\) follows by differentiating the logarithm of the boxed formula. With \(a_i=\omega\tau_i\), the prefactor contributes 1 and the bracket contributes the rest:
\[
\gamma=1-\frac{a_2/(1+a_2^2)-a_1/(1+a_1^2)}{\arctan a_2-\arctan a_1}.
\]
The function \(a/(1+a^2)\) is unchanged by \(a\to1/a\). Hence \(\gamma=1\) at \(\omega=1/\sqrt{\tau_1\tau_2}\), the logarithmic centre of the band. The exponent is smaller below that point and larger above it.

## The same result in time

The covariance of the trapped number is found with \(u=t/\tau\), for which \(d\tau/\tau=-du/u\):
\[
C(t)=\rho\int_{\tau_1}^{\tau_2}\frac{d\tau}{\tau}e^{-t/\tau}
=\rho\int_{t/\tau_2}^{t/\tau_1}\frac{e^{-u}}{u}\,du
=\rho\left[E_1\!\left(\frac{t}{\tau_2}\right)-E_1\!\left(\frac{t}{\tau_1}\right)\right],
\]
where \(E_1(z)=\int_z^\infty e^{-u}du/u\). For \(\tau_1\ll t\ll\tau_2\) the second term is negligible, and \(E_1(z)\approx-\ln z-\gamma_E\) for small \(z\), with \(\gamma_E\approx0.577\). Thus \(C(t)\approx\rho[\ln(\tau_2/t)-\gamma_E]\): memory is lost by equal amounts in equal ratios of time.

Each trap's spectrum integrates to its variance, so \(\int_0^\infty S\,d\nu=V\). A band well inside the cutoffs holds \(\int\rho\,d\nu/\nu=\rho\ln(\nu_b/\nu_a)\).

## What a sloping trap density does

Suppose the trap density varies with depth as \(e^{\alpha x/\lambda}=(\tau/\tau_1)^\alpha\), with \(\rho\) now referring to \(x=0\). Then
\[
S=4\rho\int_{\tau_1}^{\tau_2}\left(\frac{\tau}{\tau_1}\right)^{\alpha}\frac{d\tau}{1+\omega^2\tau^2}
=\frac{4\rho}{\tau_1^\alpha\omega^{1+\alpha}}\int_{\omega\tau_1}^{\omega\tau_2}\frac{y^\alpha\,dy}{1+y^2}.
\]
For \(-1<\alpha<1\) the last integral converges when its limits go to 0 and \(\infty\), so deep inside a sufficiently wide band it is nearly constant and \(S\propto\nu^{-(1+\alpha)}\). Within this family, a mid-band exponent of one requires a flat distribution in \(\ln\tau\); for \(\alpha\neq0\) the local exponent can still pass through one on the way to a cutoff.

## Worked example: MoS2 on 90 nm SiO2

Take \(T=300\) K, a channel of 1 µm × 1 µm and an electron density \(n=3\times10^{12}\) cm⁻². Rough typical values are \(m=0.4\) electron masses, \(\Phi=3.3\) eV and \(D=10^{19}\) eV⁻¹cm⁻³. The values \(E_b=0.30\) eV, \(\tau_0=10^{-10}\) s and \(d=1.2\) nm are model choices. Then \(\lambda=0.085\) nm and
\[
\Lambda=\frac{1.2}{0.08495}=14.1,\qquad
\tau_1=10^{-10}\,e^{0.300/0.02585}\ \mathrm{s}=11\ \mu\mathrm{s},\qquad
\tau_2=\tau_1e^{\Lambda}=15\ \mathrm{s}.
\]
In centimetres and electronvolts,
\[
\rho=10^{19}\times0.02585\times10^{-8}\times8.495\times10^{-9}=22.0,\qquad V=\rho\Lambda=310 .
\]
The plateau is \(4\rho\tau_2\approx1.3\times10^3\) Hz⁻¹. The crossings are \(\nu_L=0.017\) Hz and \(\nu_H=9.2\) kHz. The spectrum is within 10% of \(\rho/\nu\) from 0.067 Hz to 2.3 kHz, or 4.5 decades out of the 6.1 decades of relaxation time. The exponent is 0.93 at 0.1 Hz, 1.00 at 10 Hz and 1.05 at 1 kHz, so moderate departures from one appear near the cutoffs even for a flat distribution. If the trap density instead doubles from \(x=0\) to \(x=d\), then \(\alpha=\ln2/\Lambda=0.049\), and the predicted exponent \(1+\alpha=1.049\) agrees with the one computed at the band centre.

A filled trap removes nearly one electron from the channel. The small loss is estimated below. At fixed mobility and drain voltage, \(\delta I/I=-\delta N_t/N\), where \(N_t\) is the trapped number and \(N=nA=3\times10^4\). At 10 Hz,
\[
\frac{S_I}{I^2}=\frac{S}{N^2}=\frac{2.19\ \mathrm{Hz^{-1}}}{(3\times10^4)^2}=2.4\times10^{-9}\ \mathrm{Hz^{-1}}.
\]
One trapped electron is offset by a gate-voltage change \(q/(AC_{ox})=0.42\) mV, where \(q\) is the elementary charge and \(C_{ox}\) the oxide capacitance per area. The gate-referred noise is \(0.42\sqrt{2.19}=0.62\) mV/√Hz. In the 1/ν band \(S_I/I^2=DkT\lambda/(n^2A\nu)\), so at fixed \(n\), \(D\) and \(T\) a smaller channel has larger relative noise.

The superposition was also tested in the time domain. In 64 groups of 32 simulated telegraph signals, with relaxation times spread logarithmically from 5 to 500 time steps, the averaged spectrum differed from the arctangent law by at most 2.1% in four frequency bands.

## A finite number of traps

Two nominally equal devices have different traps. If the traps are placed at random with Poisson statistics, the variance of a sum of contributions \(s\) is the integral of \(s^2\) over the trap density. Here \(s=4f(1-f)\tau/(1+\omega^2\tau^2)\). Inside the band the \(\tau\) limits may be taken as 0 and \(\infty\). We need
\[
\int[f(1-f)]^2dE=kT\int_0^1f(1-f)\,df=\frac{kT}{6},\qquad
\int_0^\infty\frac{\tau^2}{(1+\omega^2\tau^2)^2}\frac{d\tau}{\tau}=\frac{1}{2\omega^2}.
\]
The variance of \(S\) between devices is thus \(16\rho/(12\omega^2)=4\rho/(3\omega^2)\). Dividing by the squared mean \((2\pi\rho/\omega)^2\) and taking the root gives the relative spread \(1/\sqrt{3\pi^2\rho}\), here 3.9%. A sample of 400 random devices gave 4.1% at 10 Hz. The spread grows as \(A^{-1/2}\) when the channel shrinks.

## When the relaxation time depends on energy

Suppose that the capture rate, rather than \(r_c+r_e\), is independent of energy. Then \(\tau=f/r_c=f\tau_c(x)\), with \(\tau_c\) spread from \(\tau_1\) to \(\tau_2\). Since \(f(1-f)\,dE\) becomes \(kT\,df\), each arctangent is replaced by its average over \(f\). Integration by parts gives
\[
G(a)=\int_0^1\arctan(af)\,df=\arctan a-\int_0^1\frac{af\,df}{1+a^2f^2}
=\arctan a-\frac{\ln(1+a^2)}{2a}.
\]
For small \(a\), \(G\approx a/2\), so the plateau is halved. For large \(a\), \(G\approx\pi/2-(1+\ln a)/a\). The middle of the band keeps the level \(\rho/\nu\), while the tail is multiplied by about \(1+\ln(\omega\tau_1)\), because traps above the Fermi level empty quickly. The logarithm needs traps up to about \(kT\ln(\omega\tau_1)\) above \(E_F\); if the band reaches only \(W\) on each side of \(E_F\), the factor levels off at \(W/kT\). In the example the ratio to the boxed formula is 0.50 far below \(\nu_L\), 0.996 at 10 Hz and 2.9 at \(10\nu_H\).

A Gaussian spread \(\sigma_b\) of the thermal barriers, independent of depth, also acts mainly on the ends. The plateau is proportional to the mean of \(\tau\), which is multiplied by \(e^{(\sigma_b/kT)^2/2}\). For \(\sigma_b=0.05\) eV this factor is 6.5, while the level at the band centre falls by only 0.6%. The mid-band level is thus much less sensitive to these details than the cutoffs, as long as \(\sigma_b\) is well below \(kT\Lambda/2\approx0.18\) eV. A wider spread carries traps out of the band: the level at the centre falls by 9% for \(\sigma_b=0.1\) eV and by 37% for 0.2 eV.

## The model beside a real transistor

The chosen mobility of 30 cm²/Vs is a rough typical value for monolayer MoS2. The trap density varies widely with the oxide and its processing, and the noise is proportional to it. The decay length is itself uncertain, and \(\tau_2\) depends on it exponentially: an oxide mass of 0.3 or 0.5 gives \(\tau_2\) of about 2 s or 80 s, and a two-band dispersion with a 9 eV gap gives \(\lambda=0.107\) nm, \(\tau_2=0.84\) s and a \(\rho\) larger by 26%. Depth is also not the only route to \(g(\tau)\propto1/\tau\): a flat distribution of thermal barriers gives the same form, since \(dE_b=kT\,d\tau/\tau\). A measured \(1/\nu\) spectrum therefore does not by itself show that tunnelling depth is the cause. The sharp end of the trap layer at 1.2 nm is an idealization: each further \(\lambda\ln10\approx0.20\) nm of oxide with the same trap density moves the lower cutoff down by a decade.

Among the assumptions examined here, fixed mobility is the one that can change the mid-band current noise most. If a filled trap is charged and scatters electrons, with \(1/\mu=1/\mu_0+\beta N_t/A\), then \(\delta\mu/\mu=-\beta\mu\,\delta N_t/A\). This adds to the loss of carriers and multiplies \(S_I\) by \((1+\beta\mu n)^2\). For \(\beta\) from \(10^{-15}\) to \(10^{-14}\) V s, a rough range, the factor runs from 1.2 to 3.6. For traps that are charged when empty the sign reverses, and the factor \((1-\beta\mu n)^2\) runs from 0.83 down to 0.01 over the same range. The value \(2.4\times10^{-9}\) Hz⁻¹ is therefore a number-fluctuation level and not a prediction of a measured one. Noiseless contacts totalling 10 kΩ, in series with the 69 kΩ channel, would reduce \(S_I/I^2\) by the factor 0.76; noise from the contacts themselves is left out.

The electrostatic corrections are smaller. The oxide field is 1.4 MV/cm, well below the rough breakdown scale of 10 MV/cm, and the Fowler–Nordheim exponent of 186 makes tunnelling through the oxide negligible. The field lowers the barrier along the path, and the resulting change in the tunnelling exponent shortens \(\tau_2\) by about 17%. The finite trap depth lowers \(S\) by 1.4% at 10 Hz. The channel's quantum capacitance, 16 µF/cm² against 0.038 µF/cm² for the oxide, takes up nearly all the remaining image charge. The traps' own capacitance per area, \(q^2Dd\), is about 1% of the sum of these two, so the feedback of the trapped charge on the Fermi level is weak. The trapped charge also changes the potential between the channel and the traps; this effect is left out here. In a linear mean-field estimate it lowers the spectrum by about 6% on the plateau and 2% at 10 Hz.

At 0.1 V drain bias, thermal noise of the channel equals the trap noise near 44 kHz, so at this bias the trap noise at the upper cutoff still exceeds the thermal floor. Below about 26 mV it does not; at 10 mV the two are equal near 1.9 kHz. Raising the temperature to 350 K, with all other parameters fixed, moves both crossings up by a factor of 5.2, whereas \(\rho\) rises only in proportion to \(T\). The full set of values is in the numerical output.

## Computed values

```
Temperature: 300 K; kT: 25.852 meV
Oxide mass: 0.4 m_e; tunnel barrier: 3.3 eV
Thermal barrier: 0.3 eV; prefactor: 1e-10 s
Trap density D: 1e+19 1/(eV cm^3)
Trap depth: 1.2 nm; oxide: 90 nm, eps_r 3.9
Channel area: 1 um^2; density: 3e+12 1/cm^2
Decay length lambda: 0.08495 nm
Log span ln(tau2/tau1): 14.13
Shortest time tau1: 1.096e-05 s
Longest time tau2: 14.96 s
Variance per e-fold rho: 21.96
Total trap-number variance V: 310.2
Plateau of S: 1314 1/Hz
Lower crossing 1/(4 tau2): 0.01671 Hz
Upper crossing 1/(pi^2 tau1): 9245 Hz
S/(rho/nu) at lower crossing: 0.6391
S/(rho/nu) at upper crossing: 0.6391
Ten-per-cent 1/f band: 0.06718 to 2300 Hz
Width of that band: 4.535 decades
nu (Hz) | S (1/Hz) | S/(rho/nu) | local exponent
1e-03 | 1310 | 0.0597 | 0.0058
1e-02 | 1055 | 0.4803 | 0.3385
1e-01 | 204.8 | 0.9325 | 0.9282
1e+00 | 21.81 | 0.9932 | 0.9932
1e+01 | 2.194 | 0.9989 | 0.9998
1e+02 | 0.2186 | 0.9955 | 1.0043
1e+03 | 0.021 | 0.9562 | 1.0456
1e+04 | 0.001353 | 0.6161 | 1.4827
1e+05 | 2.016e-05 | 0.0918 | 1.9862
Integral of S divided by V: 1
Covariance at 0.01 s: 147.88; log form: 147.86
Variance in 1-100 Hz: 100.89; rho ln(100): 101.13
Trap density doubling over depth: exponent 1.0487; 1+alpha 1.0491
Channel electrons N: 3e+04
S_I/I^2 at 10 Hz, number only: 2.437e-09 1/Hz
Gate shift per trapped electron: 0.4176 mV
Gate noise at 10 Hz: 0.6185 mV/sqrt(Hz)
Simulation, worst band deviation: 2.081 %
Device spread at 10 Hz: formula 3.92 %, sampled 4.08 %
Constant capture rate, S ratio at 0.01 lower crossing, 10 Hz, 10 upper crossing:
  0.5000, 0.9956, 2.8784
Barrier spread 0.05 eV: plateau x 6.490, middle x 0.9942
Overdrive: 12.53 V; oxide field: 1.392 MV/cm
Field lowering: tau2 multiplied by: 0.835
Fowler-Nordheim exponent: 186.1
Image-charge factor on S at 10 Hz: 0.9863
C_ox: 0.0384, C_quantum: 16.23 uF/cm^2 (channel mass 0.5 m_e)
Fermi level from band edge: -29.4 meV; trap feedback: 1.18 %
Mobility: 30 cm^2/Vs; channel: 69.4 kohm
Correlated mobility, 1e-15 V s: S_I x 1.188
Correlated mobility, 1e-14 V s: S_I x 3.610
Contacts 10 kohm: S_I/I^2 x 0.764
Thermal noise at 0.1 V: 1.15e-13 1/Hz; equals trap noise at 4.35e+04 Hz
At 350 K both crossings multiply by 5.248
```
